# Is a nitrogen anneal non-oxidising? Trace oxygen over silicon

**The argument under review.** A silicon wafer carrying a high-k gate stack is annealed for 60 s at 1000 K in flowing nitrogen at 1 bar. The gas contains 1 ppm of O2 by mole fraction. The authors reason as follows: nitrogen is inert, the oxygen has been reduced a millionfold, so the tendency to oxidise has been reduced a millionfold too. They conclude that the anneal is non-oxidising and that the SiO2 interlayer between silicon and high-k oxide cannot grow.

The premise about nitrogen may be granted. The conclusion does not follow, because it treats two different quantities as one. The number of oxygen molecules reaching the wafer is proportional to their concentration. The free energy gained when one of them reacts is not. The two need separate calculations.

**What dilution does to the chemical potential**

Take \(N\) oxygen molecules in a volume \(V\) at temperature \(T\), as an ideal gas. If \(q\) is the partition function of one molecule, the free energy is

\[
F(N)=-kT\ln\frac{q^N}{N!}.
\]

The chemical potential is the cost of adding one molecule at fixed \(T\) and \(V\):

\[
\mu_{\mathrm{O_2}}=F(N+1)-F(N)=-kT\ln q+kT\ln(N+1)\approx kT\ln\frac{N}{q},
\]

where the last step uses \(N\gg1\). An ideal carrier gas multiplies the total partition function by a factor that does not depend on \(N\). It adds a constant to \(F\), which cancels in the difference. Nitrogen therefore neither raises nor lowers \(\mu_{\mathrm{O_2}}\) at a given oxygen density.

Since \(q\) is proportional to volume, write \(q=Vf(T)\). With \(N/V=p/kT\), where \(p\) is the partial pressure of oxygen,

\[
\mu_{\mathrm{O_2}}(T,p)=kT\ln\frac{p}{kT\,f(T)}.
\]

Now subtract the value for pure oxygen at \(p^\circ=1\) bar and the same temperature. The factor \(kT f(T)\) cancels and \(kT\ln(p/p^\circ)\) remains. Equilibrium of O2 ⇌ 2 O requires \(\mu_{\mathrm{O_2}}=2\mu_{\mathrm O}\), so the chemical potential per atom is half that of the molecule. At 1 bar total pressure \(p/p^\circ\) equals the mole fraction \(x\), and

\[
\Delta\mu_{\mathrm O}=\tfrac12 kT\ln x .
\]

For the authors' gas, \(kT=0.08617\) eV and \(\ln(10^{-6})=-13.8155\), so

\[
\Delta\mu_{\mathrm O}=\tfrac12(0.08617)(-13.8155)\ \text{eV}=-0.595\ \text{eV},
\]

or \(-57.4\) kJ per mole of O atoms. Each further factor of ten in purity lowers it by another 0.099 eV at this temperature. Deviations from ideality are negligible: a second virial coefficient from a rough pair potential corrects each chemical potential by about \(10^{-5}\) eV per atom, and the corrections for pure oxygen and for oxygen in nitrogen largely cancel in the difference.

**The reference must be named**

The figure of 0.6 eV is a drop from pure oxygen at the same temperature. Calculations of oxide stability often count from half an O2 molecule at 0 K instead, and the number is then different. To convert, \(f(T)\) is needed. Translation contributes \(\lambda^{-3}\), with \(\lambda=h/\sqrt{2\pi mkT}\) and \(m\) the molecular mass. Only odd rotational levels exist for oxygen-16, so the rotational sum is half its usual classical value, \(kT/2B\), with \(B\) the rotational constant as an energy. Vibration of quantum \(\hbar\omega\), counted from the zero-point level, gives \(1/(1-e^{-\hbar\omega/kT})\). The electronic spin triplet gives 3. Hence

\[
\mu_{\mathrm O}=\tfrac12kT\left[\ln\frac{p\lambda^3}{kT}-\ln\frac{kT}{2B}+\ln\!\left(1-e^{-\hbar\omega/kT}\right)-\ln3\right].
\]

With rough molecular constants (1.4 and 1600 cm\(^{-1}\)) this scale gives \(-1.10\) eV for pure oxygen at 1 bar and 1000 K, and \(-1.70\) eV for the 1 ppm gas. The first 1.10 eV is thermal and belongs to pure oxygen as well; it is no merit of the purification. An explicit sum over molecular states, with one molecule added to the box, reproduces the difference of \(-0.595\) eV.

**Whether silicon can still oxidise**

For Si + O2 → SiO2, let \(\Delta G^\circ\) be the free energy of reaction with pure oxygen at 1 bar. Oxygen is a reactant, so its chemical potential enters with a minus sign. Changing it by \(2\Delta\mu_{\mathrm O}\) per molecule gives

\[
\Delta G=\Delta G^\circ-2\Delta\mu_{\mathrm O}.
\]

A negative \(\Delta\mu_{\mathrm O}\) makes \(\Delta G\) less negative, as it should. Oxidation remains favourable as long as \(\Delta G^\circ/2<\Delta\mu_{\mathrm O}\), both sides being per O atom.

Rough values for SiO2 are a formation enthalpy of \(-9.4\) eV and a formation entropy of \(-1.8\) meV/K per formula unit, taken as independent of temperature. At 1000 K,

\[
\Delta G^\circ=-9.4+1.8=-7.60\ \text{eV},\qquad
\Delta G=-7.60+2(0.595)=-6.41\ \text{eV}.
\]

The millionfold dilution has removed about one sixth of the driving force. To remove all of it, set \(\Delta G=0\). Since \(2\Delta\mu_{\mathrm O}=kT\ln(p/p^\circ)\),

\[
p_{\mathrm{eq}}=p^\circ e^{\Delta G^\circ/kT}\approx5\times10^{-39}\ \text{bar}.
\]

An error of 0.1 eV in \(\Delta G^\circ\) changes this by a factor of 3.2, which is of no consequence here. At such a pressure one molecule would occupy about \(3\times10^{4}\) km\(^3\). The figure is best read as a chemical potential expressed in units of pressure, not as a purity that a gas supply could deliver.

Changing the temperature at fixed \(x\) does not rescue the argument. The driving force is \(-7.31\) eV per SiO2 at 700 K and \(-5.81\) eV at 1200 K. It weakens on heating because both the entropy term and the dilution term grow with \(T\), but it stays large throughout this range.

A thin film also has interface energy. If a new 1 nm film adds 1 J/m\(^2\), a rough figure, the cost is 0.28 eV per SiO2, small against 6.41 eV. The cost per SiO2 varies inversely with film thickness: for a new film of 0.3 nm it would be 0.95 eV, still well below the driving force. Thickening an existing interlayer adds no interface area, and this cost is then absent.

**When the same gas does not oxidise**

The word "non-oxidising" can be correct for another solid. Consider a model oxide with a formation free energy of \(-0.3\) eV per O atom at 1000 K. This lies above \(-0.595\) eV, so the criterion fails and the oxide tends to decompose. Its equilibrium oxygen pressure is \(e^{2(-0.3)/0.08617}\) bar, or \(9.5\times10^{-4}\) bar, far above the \(10^{-6}\) bar present. The property belongs to the pair of gas and solid, not to the gas alone.

**How much oxide can form**

A large driving force does not fix a growth rate. Suppose oxygen must diffuse through a stagnant gas layer of thickness \(\delta\), at uniform temperature, to a surface that consumes every molecule. In the steady state \(D\,d^2c/dz^2=0\), so the concentration is linear. With \(c=0\) at the wafer and \(c=c_g\) at \(z=\delta\), the flux to the wafer is

\[
J=\frac{Dc_g}{\delta}.
\]

Here \(c_g=p/kT=7.24\times10^{12}\) cm\(^{-3}\). With the rough values \(D=1.5\) cm\(^2\)/s and \(\delta=1\) cm, \(J=1.09\times10^{13}\) cm\(^{-2}\)s\(^{-1}\). Each O2 makes one SiO2 unit, of which the oxide contains about \(n=2.2\times10^{22}\) cm\(^{-3}\). In 60 s the thickness is at most

\[
\frac{Jt}{n}=\frac{(1.09\times10^{13})(60)}{2.2\times10^{22}}\ \text{cm}\approx0.30\ \text{nm}.
\]

Solving the time-dependent diffusion problem from an initially uniform gas raises the uptake by 0.37 %, so the start-up period does not matter. The 0.30 nm is an upper bound for this \(D\) and \(\delta\), not a predicted growth. Halving \(\delta\) would double it, provided the flow keeps the concentration at \(c_g\) at the outer edge. That is not automatic: 5 standard litres per minute of the 1 ppm gas carry in 60 s only enough oxygen for about 0.09 nm on one face of a 300 mm wafer, and the feed is then the tighter bound.

This is where purification helps. At 1 ppb, with everything else fixed, \(\Delta\mu_{\mathrm O}\) falls only to \(9\times(-0.0992)=-0.89\) eV and the driving force is still about \(-5.8\) eV per SiO2. The supply bound, however, falls a thousandfold, to 0.0003 nm. Sealing the gas in also cuts the supply, about ninetyfold: a 1 cm column at 1 ppm, with no replenishment, holds oxygen for only 0.0033 nm of oxide. In such cases the wafer is protected by a shortage of molecules, while each molecule that arrives can still react.

**A second limit: loss of silicon monoxide**

The bound above assumes that the product stays on the wafer. At high temperature silicon can also leave as vapour through Si + SiO2 → 2 SiO(gas). With a rough reaction enthalpy \(H=7.2\) eV and entropy \(S=3.4\) meV/K, the standard free energy at 1000 K is \(7.2-3.4=3.8\) eV. Two gas molecules form, so equilibrium requires \(H-TS+2kT\ln(p_{\mathrm{SiO}}/p^\circ)=0\), and

\[
p_{\mathrm{SiO}}=p^\circ e^{-(H-TS)/2kT}\approx2.7\times10^{-10}\ \text{bar}.
\]

Each arriving O2 can leave as two SiO. Suppose both gases diffuse equally fast through the same layer and do not react with each other on the way. Then all the oxygen can be carried away when \(2p\le p_{\mathrm{SiO}}\). The second assumption is one about rates: thermodynamics strongly favours SiO2 formation where SiO meets O2, and such a reaction in the gas would alter both fluxes and the threshold. Oxide is kept above \(p=p_{\mathrm{SiO}}/2\approx1.3\times10^{-10}\) bar. With these rough values the authors' gas exceeds this threshold by a factor of about 7500. An error of 0.1 eV in the reaction free energy would change that factor by 1.8, which leaves the conclusion at 1000 K intact. An error of that size is present: tabulated data give about 3.7 eV rather than 3.8 eV, and a factor of 4000 to 5000.

The threshold rises steeply on heating. Setting it equal to \(xp^\circ\) and taking logarithms gives \(H-TS=-2kT\ln(2x)\), hence

\[
T=\frac{H}{S-2k\ln(2x)}\approx1270\ \text{K}
\]

for 1 ppm. Raising the reaction free energy by 0.1 eV moves this by 18 K; tabulated, temperature-dependent data place it near 1250 K. Above it, within this model, trace oxygen removes silicon instead of building oxide. The silicon is oxidised all the same, to SiO.

**Bearing on real gate stacks**

An anneal near 1000 K lies within the range used for such stacks, and interlayers are roughly 0.5 to 1 nm thick, so a supply bound of 0.3 nm is too large to exclude growth by itself. The assumption most clearly broken is that the surface consumes every molecule. Oxygen must first cross the high-k film and the existing interlayer, and then react at the silicon. These steps can only lower the growth fed by O2 from the gas; by how much depends on the films and on the reaction rate, and is not given by this model. The reduction can be orders of magnitude: standard dry-oxidation rates for plain SiO2, extrapolated to such thin films, give only about 0.01 nm in 60 s at 1000 K even in pure oxygen at 1 bar. Whether they apply under a high-k film is a separate question. The same films would hinder the escape of SiO, so the 1270 K crossover applies only where SiO can escape freely from the silicon and crosses the gas layer without reacting with O2. Cold gas above a lamp-heated wafer would alter \(D\) and \(c_g\). Residual water vapour and any excess oxygen held in the high-k film are further sources, and the bound does not include them.

**Requested revision**

The claim that the anneal is non-oxidising should be withdrawn. The authors may say that it was done in nitrogen with 1 ppm O2, under which silicon oxidation remains strongly favoured, although the supply of O2 bounds how much oxide it can form. To argue that the interlayer did not grow, they need a sufficiently small bound on the growth, based on the oxygen and water content at the wafer, the gas flow, the anneal time and the oxygen available from the high-k film, or a direct measurement of thickness before and after. The values used here are listed in the numerical output below.

## Table of computed values

```
Temperature: 1000 K; O2 mole fraction: 1e-06
O2 partial pressure: 7.50e-04 Torr
kT: 0.08617 eV; ln(x): -13.8155
Shift per O atom, formula: -0.5953 eV
Shift per O atom, state sums: -0.5953 eV
Shift per O atom: -57.4 kJ/mol
Cost of one decade: 0.0992 eV per O atom
Rough O2 rotation, vibration: 1.4, 1600 1/cm
mu(O), pure O2 1 bar, 0 K scale: -1.100 eV
mu(O), 1 ppm O2, 0 K scale: -1.695 eV
Change on doubling box edge: -4.2e-05 eV
Rough SiO2 formation enthalpy: -9.4 eV per SiO2
Rough SiO2 formation entropy: -1.8 meV/K per SiO2
SiO2 formation free energy: -7.60 eV per SiO2
SiO2 formation free energy: -3.80 eV per O atom
Driving force in 1 ppm O2: -6.41 eV per SiO2
Equilibrium O2 pressure Si/SiO2: 5e-39 bar
Volume holding one O2 at that pressure: 3e+04 km3
T=700 K: shift -0.417 eV per O, drive -7.31 eV per SiO2, log10(p_eq/bar) -58.6
T=1000 K: shift -0.595 eV per O, drive -6.41 eV per SiO2, log10(p_eq/bar) -38.3
T=1200 K: shift -0.714 eV per O, drive -5.81 eV per SiO2, log10(p_eq/bar) -30.4
Model weak oxide: -0.3 eV per O atom
Its equilibrium O2 pressure: 9.5e-04 bar
Rough O2 diffusivity: 1.5 cm2/s; gas layer: 1.0 cm
O2 concentration: 7.24e+12 per cm3
O2 supply flux: 1.09e+13 per cm2 per s
Rough SiO2 unit density: 2.2e+22 per cm3
Largest oxide growth in 60 s: 0.30 nm
Start-up excess over steady supply: 0.37 %
Oxide from sealed 1 cm gas column: 0.0033 nm
Rough SiO reaction enthalpy: 7.2 eV per 2 SiO
Rough SiO reaction entropy: 3.4 meV/K per 2 SiO
SiO equilibrium pressure: 2.7e-10 bar
O2 threshold for keeping oxide: 1.3e-10 bar
1 ppm O2 over threshold: factor 7527
Threshold reaches 1 ppm at: 1272 K
Its change for +0.1 eV in SiO reaction: 18 K
Rough pair potential: 0.36 nm, 100 K
Gas non-ideality: 1.4e-05 eV per O atom
Rough added interface energy: 1.0 J/m2
Interface term, 1 nm film: 0.28 eV per SiO2
p_eq factor for 0.1 eV error: 3.2
```
